# Spreading Resistance of a Circular Contact on a Semiconductor: Two Derivations: verification in Python

```python
"""
Result under test: an equipotential disc of radius a on a uniform half-space
of resistivity rho, with the remaining surface insulating and the return
electrode at infinity, has spreading resistance R = rho/(4 a).

Symbols: phi potential, V contact potential, I current, r and z cylindrical
coordinates (z into the solid), rho_c contact resistivity, t wafer thickness.
Tests use scaled units a = rho = V = 1. The example uses cm, ohm, V and K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipe, ellipk, j0, j1


def potential(r, z):
    """Analytic potential, written in cylindrical coordinates."""
    s = r*r + z*z - 1.0
    q = np.sqrt(s*s + 4*z*z)
    xi_squared = (s + q)/2 if s > 0 else (2*z*z/(q - s) if q > s else 0.0)
    return 1 - 2/np.pi*np.arctan(np.sqrt(xi_squared))


def derivatives(f, r, z, h=1e-3):
    """Central differences: f_r, f_z, radial Laplacian part, f_zz."""
    f0, fp, fm = f(r, z), f(r + h, z), f(r - h, z)
    gp, gm = f(r, z + h), f(r, z - h)
    f_r, f_z = (fp - fm)/(2*h), (gp - gm)/(2*h)
    return f_r, f_z, (fp - 2*f0 + fm)/h**2 + f_r/r, (gp - 2*f0 + gm)/h**2


# --- analytic potential: field equation and boundary conditions ---
points = [(0.4, 0.5), (1.1, 0.6), (2.0, 1.3), (0.7, 2.5)]
for r, z in points:
    _, _, radial, axial = derivatives(potential, r, z)
    assert abs(radial + axial) < 2e-5
step = 1e-5
for r in (0.1, 0.5, 0.8):
    assert abs(potential(r, 0.0) - 1) < 1e-12
    slope = (potential(r, 0.0) - potential(r, step))/step
    assert abs(slope/(2/(np.pi*np.sqrt(1 - r*r))) - 1) < 1e-4
for r in (1.2, 2.0, 5.0):
    assert abs(potential(r, step) - potential(r, 0.0))/step < 1e-3
assert potential(1e5, 1e5) < 1e-5


# --- flux through hemispheres, isotropic and uniaxial solids ---
def hemisphere_current(radius, ratio):
    """ratio = rho_z/rho_r with rho_r = 1; flux of the true current density."""
    def field(r, z):
        return potential(r, z*np.sqrt(ratio))

    def integrand(theta):
        r, z = radius*np.sin(theta), radius*np.cos(theta)
        h = 1e-4
        f_r = (field(r + h, z) - field(r - h, z))/(2*h)
        f_z = (field(r, z + h) - field(r, z - h))/(2*h)
        normal = -f_r*np.sin(theta) - f_z*np.cos(theta)/ratio
        return normal*2*np.pi*radius**2*np.sin(theta)
    return quad(integrand, 0, np.pi/2, epsabs=1e-8, epsrel=1e-8)[0]


for ratio in (1.0, 2.0):
    for radius in (1.5, 4.0):
        resistance = 1/hemisphere_current(radius, ratio)
        assert abs(resistance/(np.sqrt(ratio)/4) - 1) < 1e-5
    for r, z in points:
        _, _, radial, axial = derivatives(
            lambda x, y: potential(x, y*np.sqrt(ratio)), r, z)
        assert abs(radial + axial/ratio) < 5e-5


# --- independent solution by rings of unknown current density ---
def disc_integral(r, b):
    """Integral of 1/distance over a disc of radius b, at surface radius r."""
    if b == 0:
        return np.zeros_like(r)
    inside = r < b
    m = np.where(inside, r/b, b/r)**2
    outer = 4*r*(ellipe(m) - (1 - m)*ellipk(m))
    return np.where(inside, 4*b*ellipe(m), outer)


def ring_solution(count, contact=0.0, thickness=None):
    """contact = rho_c/(rho a); returns R a/rho, ring edges, ring currents."""
    edges = np.sin(np.pi/2*np.linspace(0, 1, count + 1))
    centres = np.sin(np.pi/2*(np.arange(count) + 0.5)/count)
    discs = np.array([disc_integral(centres, b) for b in edges]).T
    matrix = np.diff(discs, axis=1)/(2*np.pi) + contact*np.eye(count)
    if thickness is not None:
        # grounded back plane: surface response tanh(k t)/k of Bessel modes
        x, w = np.polynomial.legendre.leggauss(120)
        kmax = 20/thickness
        k, w = kmax*(x + 1)/2, kmax*w/2
        change = -2/(np.exp(2*k*thickness) + 1)
        modes = edges[None, :]*j1(np.outer(k, edges))/k[:, None]
        matrix += (j0(np.outer(centres, k))*(w*change)) @ np.diff(modes, axis=1)
    density = np.linalg.solve(matrix, np.ones(count))
    currents = density*np.pi*np.diff(edges**2)
    return 1/currents.sum(), edges, currents


# the closed disc integral is itself checked by direct angular quadrature
for r, b in ((0.3, 1.0), (1.7, 1.0)):
    if r < b:
        direct = quad(lambda u: -r*np.cos(u)
                      + np.sqrt(b*b - (r*np.sin(u))**2), 0, 2*np.pi)[0]
    else:
        direct = quad(lambda u: 2*np.sqrt(max(b*b - (r*np.sin(u))**2, 0)),
                      -np.arcsin(b/r), np.arcsin(b/r))[0]
    assert abs(direct - disc_integral(np.array([r]), b)[0]) < 1e-6

R_coarse = ring_solution(200)[0]
R_fine, edges, currents = ring_solution(400)
assert abs(4*R_fine - 1) < 2e-3
assert abs(4*R_fine - 1) < abs(4*R_coarse - 1)
enclosed = np.cumsum(currents)/currents.sum()
profile_error = np.max(np.abs(enclosed - (1 - np.sqrt(1 - edges[1:]**2))))
assert profile_error < 5e-3
half_radius = np.interp(0.5, enclosed, edges[1:])
assert abs(half_radius - np.sqrt(3)/2) < 3e-3

# --- image correction against the finite-thickness ring solution ---
thin_shift = ring_solution(400, thickness=10.0)[0] - R_fine
image_shift = -np.log(2)/(2*np.pi*10.0)
assert abs(thin_shift/image_shift - 1) < 0.01


# --- axial potential from the surface sources ---
def axial_potential(z):
    return 2/np.pi*quad(lambda u: np.sin(u)/np.sqrt(np.sin(u)**2 + z*z),
                        0, np.pi/2)[0]


for z in (0.3, 1.0, 4.0):
    assert abs(axial_potential(z) - potential(0.0, z)) < 1e-8
depth_half = brentq(lambda z: axial_potential(z) - 0.5, 0.1, 20)
depth_ninety = brentq(lambda z: axial_potential(z) - 0.1, 0.1, 20)
assert abs(depth_half - 1) < 1e-6
assert abs(depth_ninety - np.tan(0.45*np.pi)) < 1e-5

# --- uniform-flow resistance and bounds with an interfacial resistance ---
mean_potential = quad(lambda r: disc_integral(np.array([r]), 1.0)[0]*2*r,
                      0, 1)[0]/(2*np.pi)
uniform_R = mean_potential/np.pi
assert abs(uniform_R - 8/(3*np.pi**2)) < 1e-7
for c in (0.05, 0.3, 1.0):
    bulk_part = ring_solution(400, contact=c)[0] - c/np.pi
    assert 0.25 < bulk_part < 8/(3*np.pi**2)


# --- temperature rise for a thermally insulated contact ---
def temperature(r, z):
    return potential(r, z) - potential(r, z)**2/2


for r, z in points:
    f_r, f_z, _, _ = derivatives(potential, r, z)
    _, _, radial, axial = derivatives(temperature, r, z)
    assert abs(radial + axial + f_r**2 + f_z**2) < 5e-5
assert abs(temperature(0.5, 0.0) - 0.5) < 1e-12
assert abs(temperature(0.5, step) - temperature(0.5, 0.0))/step < 1e-3
assert abs(temperature(1.5, step) - temperature(1.5, 0.0))/step < 1e-3

# --- worked example: rough parameters of conductive n-type beta-Ga2O3 ---
q, m_e, k_B = const.e, const.m_e, const.k
density, mobility = 2e18, 70.0             # cm^-3, cm^2/Vs
a, t = 5e-4, 500e-4                        # cm
rho_c, bias = 1e-5, 0.010                  # ohm cm^2, V
mass, eps_r, kappa = 0.28, 10.0, 0.15      # m_e, 1, W/(cm K)
temperature_K, bending = 300.0, 1.0        # K, V
anisotropy = 1.10                          # illustrative rho_z/rho_r

rho = 1/(q*density*mobility)
R = rho/(4*a)
current = bias/R
area = np.pi*a*a
c = rho_c/(rho*a)
R_contact_coarse = ring_solution(200, contact=c)[0]*rho/a
R_contact = ring_solution(400, contact=c)[0]*rho/a
R_lower = R + rho_c/area
R_upper = 8*rho/(3*np.pi**2*a) + rho_c/area
assert R_lower < R_contact < R_upper
rho_apparent = 4*a*R_contact
n_apparent = 1/(q*mobility*rho_apparent)
equal_radius = 4*rho_c/(np.pi*rho)
thickness_percent = -100*rho*np.log(2)/(2*np.pi*t)/R
anisotropy_percent = 100*(np.sqrt(anisotropy) - 1)
heating = bias**2/(2*rho*kappa)

eps = eps_r*const.epsilon_0
n_SI = density*1e6
width = np.sqrt(2*eps*bending/(q*n_SI))    # m
band_drop = quad(lambda x: q*n_SI*(width - x)/eps, 0, width)[0]
assert abs(band_drop/bending - 1) < 1e-8
depletion_percent = 100*4*(width*100)/(np.pi*a)
scatter_time = mobility*1e-4*mass*m_e/q
speed = np.sqrt(8*k_B*temperature_K/(np.pi*mass*m_e))
free_path = speed*scatter_time             # m
path_cm = free_path*100
edge_field = 2*bias/(np.pi*np.sqrt(a*a - (a - path_cm)**2))
N_c = 2*(2*np.pi*mass*m_e*k_B*temperature_K/const.h**2)**1.5*1e-6

print("TESTS IN SCALED UNITS")
print(f"ring solution R a/rho, 200 rings: {R_coarse:.6f}")
print(f"ring solution R a/rho, 400 rings: {R_fine:.6f}")
print(f"largest error of enclosed current fraction: {profile_error:.1e}")
print(f"radius enclosing half the current: {half_radius:.4f} a")
print(f"uniform-flow R a/rho: {uniform_R:.5f}")
print(f"back-plane shift of R a/rho at t=10a, rings: {thin_shift:.6f}")
print(f"back-plane shift of R a/rho at t=10a, images: {image_shift:.6f}")
print("EXAMPLE INPUTS")
print(f"electron density: {density:.1e} cm^-3")
print(f"mobility: {mobility:.0f} cm^2/Vs")
print(f"contact radius: {a*1e4:.1f} um")
print(f"wafer thickness: {t*1e4:.0f} um")
print(f"contact resistivity: {rho_c:.1e} ohm cm^2")
print(f"bias: {bias*1e3:.0f} mV")
print(f"effective mass: {mass:.2f} m_e")
print(f"relative permittivity: {eps_r:.0f}")
print(f"thermal conductivity: {kappa:.2f} W/(cm K)")
print(f"temperature: {temperature_K:.0f} K")
print(f"surface band bending: {bending:.1f} eV")
print(f"illustrative rho_z/rho_r: {anisotropy:.2f}")
print("IDEAL CONTACT")
print(f"resistivity: {rho:.5f} ohm cm")
print(f"spreading resistance: {R:.3f} ohm")
print(f"current: {current*1e3:.4f} mA")
print(f"depth of 50 % voltage drop: {depth_half*a*1e4:.2f} um")
print(f"depth of 90 % voltage drop: {depth_ninety*a*1e4:.2f} um")
print("WITH CONTACT RESISTIVITY")
print(f"interface term rho_c/(pi a^2): {rho_c/area:.3f} ohm")
print(f"lower bound: {R_lower:.3f} ohm")
print(f"solved resistance, 400 rings: {R_contact:.3f} ohm")
print(f"shift from 200 to 400 rings: {R_contact-R_contact_coarse:.1e} ohm")
print(f"upper bound: {R_upper:.3f} ohm")
print(f"apparent resistivity 4aR: {rho_apparent:.5f} ohm cm")
print(f"apparent electron density: {n_apparent:.3e} cm^-3")
print(f"radius of equal bulk and interface terms: {equal_radius*1e4:.2f} um")
print("OTHER NEGLECTED EFFECTS")
print(f"grounded back plane, change of R: {thickness_percent:.2f} %")
print(f"illustrative anisotropy, change of R: {anisotropy_percent:.2f} %")
print(f"surface depletion width: {width*1e9:.1f} nm")
print(f"depletion, increase of R at least: {depletion_percent:.2f} %")
print(f"largest temperature rise: {heating*1e3:.2f} mK")
print(f"mean free path: {free_path*1e9:.2f} nm")
print(f"mean free path / radius: {path_cm/a:.1e}")
print(f"field one free path inside edge: {edge_field*1e-6:.1e} MV/cm")
print(f"electron density / band density of states: {density/N_c:.2f}")
print("checks complete")
```

Printed output:

```
TESTS IN SCALED UNITS
ring solution R a/rho, 200 rings: 0.250000
ring solution R a/rho, 400 rings: 0.250000
largest error of enclosed current fraction: 4.1e-04
radius enclosing half the current: 0.8660 a
uniform-flow R a/rho: 0.27019
back-plane shift of R a/rho at t=10a, rings: -0.011008
back-plane shift of R a/rho at t=10a, images: -0.011032
EXAMPLE INPUTS
electron density: 2.0e+18 cm^-3
mobility: 70 cm^2/Vs
contact radius: 5.0 um
wafer thickness: 500 um
contact resistivity: 1.0e-05 ohm cm^2
bias: 10 mV
effective mass: 0.28 m_e
relative permittivity: 10
thermal conductivity: 0.15 W/(cm K)
temperature: 300 K
surface band bending: 1.0 eV
illustrative rho_z/rho_r: 1.10
IDEAL CONTACT
resistivity: 0.04458 ohm cm
spreading resistance: 22.291 ohm
current: 0.4486 mA
depth of 50 % voltage drop: 5.00 um
depth of 90 % voltage drop: 31.57 um
WITH CONTACT RESISTIVITY
interface term rho_c/(pi a^2): 12.732 ohm
lower bound: 35.023 ohm
solved resistance, 400 rings: 36.396 ohm
shift from 200 to 400 rings: 7.8e-06 ohm
upper bound: 36.824 ohm
apparent resistivity 4aR: 0.07279 ohm cm
apparent electron density: 1.225e+18 cm^-3
radius of equal bulk and interface terms: 2.86 um
OTHER NEGLECTED EFFECTS
grounded back plane, change of R: -0.44 %
illustrative anisotropy, change of R: 4.88 %
surface depletion width: 23.5 nm
depletion, increase of R at least: 0.60 %
largest temperature rise: 7.48 mK
mean free path: 2.27 nm
mean free path / radius: 4.5e-04
field one free path inside edge: 4.2e-04 MV/cm
electron density / band density of states: 0.54
checks complete
```
